# Pinning slope of MoS2 contacts from four electron Schottky barriers: a program that tests the result

```python
"""Pinning slope of metal contacts to MoS2 from four electron barriers.

Result under test: the least-squares line  phi = S*W + b  has S near 0.09.
  W    metal work function (eV)       phi  electron Schottky barrier (meV)
  S    pinning slope (pure number)    b    intercept (meV)
Interface-state model: phi = S*(W - chi) + (1 - S)*phi0, where
  S = 1/(1 + e^2*D*d/eps0), chi = electron affinity,
  phi0 = depth of the neutrality level below the conduction band edge,
  D = interface states per area and energy, d = thickness of the contact gap.
Neglected effects are sized with rough parameters of a thick MoS2 flake.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.stats import t as student_t

q, eps0, hbar = const.e, const.epsilon_0, const.hbar
k_eV = const.k / q                                  # eV/K

work = np.array([3.5, 4.3, 5.0, 5.9])               # eV
barrier = np.array([30.0, 50.0, 150.0, 230.0])      # meV
affinity = 4.0                                      # eV, rough
gap = 0.3e-9                                        # m, rough
mass_ratio = 0.5                                    # rough
eps_image = 10.0                                    # rough
donor_sheet = 1.0e16                                # m^-2
work_error = 0.2                                    # eV, rough


def line_fit(x, y):
    """Slope and intercept from sums of deviations."""
    dx = x - x.mean()
    slope = np.sum(dx * (y - y.mean())) / np.sum(dx**2)
    return slope, y.mean() - slope * x.mean()


# --- Least-squares line, checked by direct minimization ---
slope_mev, intercept = line_fit(work, barrier)      # meV/eV, meV
S = slope_mev / 1000.0
dev_w, dev_b = work - work.mean(), barrier - barrier.mean()
sxx, sxy = np.sum(dev_w**2), np.sum(dev_w * dev_b)
search = minimize(lambda p: np.sum((barrier - p[0] * work - p[1])**2),
                  [50.0, -100.0], method="Nelder-Mead",
                  options={"xatol": 1e-6, "fatol": 1e-8,
                           "maxiter": 5000, "maxfev": 5000})
assert np.allclose(search.x, [slope_mev, intercept], atol=1e-2)
assert abs(S - 0.09) < 0.005

# --- Uncertainty, checked on simulated data sets ---
fitted = slope_mev * work + intercept
residual = barrier - fitted
ssr = np.sum(residual**2)
dof = len(work) - 2
scatter = np.sqrt(ssr / dof)
slope_error = scatter / np.sqrt(sxx)
t_factor = student_t.ppf(0.975, dof)
S_low = (slope_mev - t_factor * slope_error) / 1000
S_high = (slope_mev + t_factor * slope_error) / 1000
rng = np.random.default_rng(7)
fake = fitted + scatter * rng.standard_normal((40000, 4))
coef = np.polyfit(work, fake.T, 1)
fake_res = fake - (np.outer(coef[0], work) + coef[1][:, None])
fake_error = np.sqrt(np.sum(fake_res**2, axis=1) / dof / sxx)
coverage = np.mean(np.abs(coef[0] - slope_mev) < t_factor * fake_error)
assert abs(coef[0].std() / slope_error - 1) < 0.02  # sampling noise
assert abs(coverage - 0.95) < 0.006                 # sampling noise
omit_one = [line_fit(np.delete(work, i), np.delete(barrier, i))[0] / 1000
            for i in range(4)]
end_slope = (barrier[-1] - barrier[0]) / (work[-1] - work[0]) / 1000

# --- Interface-state model, checked by solving the charge balance ---
phi0 = (intercept / 1000 + S * affinity) / (1 - S)  # eV


def state_density(s):
    """States per m^2 and eV that give pinning slope s."""
    return eps0 * (1 / s - 1) / (q * gap)


D = state_density(S)


def solved_barrier(w, donors):
    """Barrier in eV at which the gap dipole matches the vacuum levels."""
    def mismatch(phi):
        charge = q * (donors - D * (phi0 - phi))    # C/m^2
        energy_step = -charge * gap / eps0          # eV
        return affinity + phi - w - energy_step
    return brentq(mismatch, -5, 5, xtol=1e-13)


solved = np.array([solved_barrier(w, 0.0) for w in work])
with_donors = np.array([solved_barrier(w, donor_sheet) for w in work])
donor_shift = -(1 - S) * donor_sheet / D            # eV
assert np.allclose(1000 * solved, fitted, atol=1e-6)
assert np.allclose(with_donors - solved, donor_shift, atol=1e-9)
phi0_shifted = (intercept / 1000 + S * (affinity + 0.2)) / (1 - S)

# --- Work-function errors: every combination of signs ---
corners = [line_fit(work + work_error * np.array(signs), barrier)[0] / 1000
           for signs in product([-1, 1], repeat=4)]

# --- Image-force lowering, checked by maximizing the potential energy ---
fields = [1.0e7, 3.0e7]                             # V/m
image = []
for field in fields:
    lowering = np.sqrt(q * field / (4 * np.pi * eps_image * eps0))
    top = minimize_scalar(
        lambda x_nm: field * x_nm * 1e-9
        + q / (16 * np.pi * eps_image * eps0 * x_nm * 1e-9),
        bounds=(0.05, 50), method="bounded", options={"xatol": 1e-8})
    assert abs(top.fun - lowering) < 1e-7
    image.append(1000 * lowering)


# --- Tunnelling through a triangular barrier ---
def wkb_exponent(depth, field):
    """Exponent for an electron 'depth' eV below the barrier top."""
    return (4 * np.sqrt(2 * mass_ratio * const.m_e)
            * (depth * q)**1.5 / (3 * hbar * q * field))


for height in (0.03, 0.23):
    width = height / fields[0]
    # u = x/width keeps the quadrature well scaled
    integral = quad(lambda u: np.sqrt(2 * mass_ratio * const.m_e * q
                                     * height * (1 - u)) / hbar, 0, 1)[0]
    assert abs(2 * width * integral / wkb_exponent(height, fields[0]) - 1) < 1e-6
through = [np.exp(-wkb_exponent(h, fields[0])) for h in (0.03, 0.23)]

temperatures = np.linspace(200, 300, 6)


def apparent_barrier(height, field):
    """Barrier in meV read from ln(J/T^2) against 1/kT."""
    above = np.linspace(0, 1.0, 10001)
    below = np.linspace(0, 0.5, 10001)
    log_values = []
    for temp in temperatures:
        kt = k_eV * temp
        flow = simpson(np.logaddexp(0, -(height + above) / kt), x=above)
        if field > 0:
            supply = np.logaddexp(0, -(height - below) / kt)
            flow += simpson(supply * np.exp(-wkb_exponent(below, field)),
                            x=below)
        log_values.append(np.log(flow / temp))
    return -1000 * np.polyfit(1 / (k_eV * temperatures), log_values, 1)[0]


apparent = [np.array([apparent_barrier(b / 1000, f) for b in barrier])
            for f in [0.0] + fields]
assert abs(apparent[0][-1] - barrier[-1]) < 0.5     # Boltzmann limit
assert np.all(apparent[1] < apparent[0])
assert np.all(apparent[2] < apparent[1])
apparent_S = [line_fit(work, a)[0] / 1000 for a in apparent]


def row(values, digits):
    return ", ".join(f"{v:.{digits}f}" for v in values)


print("work functions (eV):", row(work, 1))
print("barriers (meV):", row(barrier, 0))
print(f"mean work function: {work.mean():.3f} eV")
print(f"mean barrier: {barrier.mean():.1f} meV")
print("work-function deviations (eV):", row(dev_w, 3))
print("barrier deviations (meV):", row(dev_b, 0))
print("products of deviations (meV eV):", row(dev_w * dev_b, 3))
print("squared deviations (eV^2):", row(dev_w**2, 6))
print(f"Sxy: {sxy:.3f} meV eV")
print(f"Sxx: {sxx:.4f} eV^2")
print(f"slope: {slope_mev:.2f} meV/eV")
print(f"pinning slope S: {S:.4f}")
print(f"intercept b: {intercept:.1f} meV")
print(f"slope through end points: {end_slope:.4f}")
print("fitted barriers (meV):", row(fitted, 1))
print("residuals (meV):", row(residual, 1))
print(f"sum of squared residuals: {ssr:.1f} meV^2")
print(f"scatter s: {scatter:.1f} meV")
print(f"standard error of S: {slope_error / 1000:.4f}")
print(f"Student factor, 95%, 2 degrees of freedom: {t_factor:.3f}")
print(f"95% interval of S: {S_low:.3f} to {S_high:.3f}")
print(f"simulated coverage of interval: {coverage:.3f}")
print("S with metal 1, 2, 3, 4 omitted:", row(omit_one, 3))
print(f"electron affinity (rough): {affinity:.1f} eV")
print("Schottky-Mott W - chi (eV):", row(work - affinity, 1))
print(f"neutrality depth phi0: {1000 * phi0:.1f} meV")
print(f"phi0 if affinity is 0.2 eV larger: {1000 * phi0_shifted:.1f} meV")
print(f"contact gap (rough): {gap * 1e9:.1f} nm")
print(f"interface-state density D: {D / 1e4:.2e} cm^-2 eV^-1")
print(f"D at upper end of S: {state_density(S_high) / 1e4:.1e} cm^-2 eV^-1")
print(f"D at lower end of S: {state_density(S_low) / 1e4:.1e} cm^-2 eV^-1")
print(f"donor sheet: {donor_sheet / 1e4:.1e} cm^-2")
print(f"barrier shift by donors: {1000 * donor_shift:.1f} meV")
print(f"work-function error tried: {work_error:.1f} eV")
print(f"equivalent barrier error: {slope_mev * work_error:.1f} meV")
print(f"S over sign combinations: {min(corners):.3f} to {max(corners):.3f}")
print(f"thermal energy at 300 K: {1000 * k_eV * 300:.1f} meV")
print(f"effective mass ratio (rough): {mass_ratio:.1f}")
print(f"image permittivity (rough): {eps_image:.0f}")
for f, lowering in zip(fields, image):
    print(f"image lowering at {f / 1e8:.1f} MV/cm: {lowering:.1f} meV")
print(f"transmission at Fermi level, 30 meV, 0.1 MV/cm: {through[0]:.2e}")
print(f"transmission at Fermi level, 230 meV, 0.1 MV/cm: {through[1]:.1e}")
for f, a, s in zip([0.0] + fields, apparent, apparent_S):
    print(f"apparent barriers at {f / 1e8:.1f} MV/cm (meV):", row(a, 1))
    print(f"apparent S at {f / 1e8:.1f} MV/cm: {s:.4f}")
print("checks complete")
```

Running it gives:

```
work functions (eV): 3.5, 4.3, 5.0, 5.9
barriers (meV): 30, 50, 150, 230
mean work function: 4.675 eV
mean barrier: 115.0 meV
work-function deviations (eV): -1.175, -0.375, 0.325, 1.225
barrier deviations (meV): -85, -65, 35, 115
products of deviations (meV eV): 99.875, 24.375, 11.375, 140.875
squared deviations (eV^2): 1.380625, 0.140625, 0.105625, 1.500625
Sxy: 276.500 meV eV
Sxx: 3.1275 eV^2
slope: 88.41 meV/eV
pinning slope S: 0.0884
intercept b: -298.3 meV
slope through end points: 0.0833
fitted barriers (meV): 11.1, 81.8, 143.7, 223.3
residuals (meV): 18.9, -31.8, 6.3, 6.7
sum of squared residuals: 1454.8 meV^2
scatter s: 27.0 meV
standard error of S: 0.0153
Student factor, 95%, 2 degrees of freedom: 4.303
95% interval of S: 0.023 to 0.154
simulated coverage of interval: 0.951
S with metal 1, 2, 3, 4 omitted: 0.111, 0.083, 0.087, 0.079
electron affinity (rough): 4.0 eV
Schottky-Mott W - chi (eV): -0.5, 0.3, 1.0, 1.9
neutrality depth phi0: 60.7 meV
phi0 if affinity is 0.2 eV larger: 80.1 meV
contact gap (rough): 0.3 nm
interface-state density D: 1.90e+14 cm^-2 eV^-1
D at upper end of S: 1.0e+14 cm^-2 eV^-1
D at lower end of S: 7.9e+14 cm^-2 eV^-1
donor sheet: 1.0e+12 cm^-2
barrier shift by donors: -4.8 meV
work-function error tried: 0.2 eV
equivalent barrier error: 17.7 meV
S over sign combinations: 0.074 to 0.106
thermal energy at 300 K: 25.9 meV
effective mass ratio (rough): 0.5
image permittivity (rough): 10
image lowering at 0.1 MV/cm: 37.9 meV
image lowering at 0.3 MV/cm: 65.7 meV
transmission at Fermi level, 30 meV, 0.1 MV/cm: 8.13e-02
transmission at Fermi level, 230 meV, 0.1 MV/cm: 7.3e-24
apparent barriers at 0.0 MV/cm (meV): 28.5, 48.9, 150.0, 230.0
apparent S at 0.0 MV/cm: 0.0891
apparent barriers at 0.1 MV/cm (meV): 9.6, 28.3, 128.9, 209.0
apparent S at 0.1 MV/cm: 0.0883
apparent barriers at 0.3 MV/cm (meV): -11.4, -0.0, 81.9, 160.7
apparent S at 0.3 MV/cm: 0.0757
checks complete
```
